\section*{Fourth-order superexchange through one ligand orbital, checked by exact diagonalization}

\section{The result and the model}

Two metal orbitals, each holding one unpaired electron, are joined by a filled ligand orbital. At leading order in the metal-ligand hopping $t$, their spins are coupled by
\begin{equation}
J_4=\frac{4t^4}{\Delta^2}\left(\frac1{U_d}+\frac{2}{2\Delta+U_p}\right),
\qquad
H_{\rm spin}=J\,\mathbf S_1\cdot\mathbf S_2+\text{const}.
\label{eq:result}
\end{equation}
With this sign convention a positive $J$ favours antiparallel spins. If the spin Hamiltonian is written as $-2J'\mathbf S_1\cdot\mathbf S_2$ instead, then $J'=-J/2$.

The model has orbitals $1$, $p$, $2$ in a row and four electrons. The metal orbitals have energy $e_d$ and on-site repulsion $U_d$; the ligand has $e_p$ and $U_p$. Electrons hop between the ligand and either metal with an amplitude of magnitude $t$. Direct metal-metal hopping, intersite repulsion and intersite exchange are set to zero. Spin operators are dimensionless, and all energies share one unit.

The charge-transfer energy $\Delta$ is the full cost of moving an electron from the filled ligand to a singly occupied metal orbital. Let $E(n_1,n_p,n_2)$ be the energy of a configuration without hopping. Then
\begin{align}
E(1,2,1)&=2e_d+2e_p+U_p,\\
E(2,1,1)&=3e_d+e_p+U_d,\\
E(2,2,0)&=2e_d+2e_p+U_d+U_p,\\
E(2,0,2)&=4e_d+2U_d .
\end{align}
Subtracting the first line from the others gives the three costs
\begin{align}
E(2,1,1)-E(1,2,1)&=e_d-e_p+U_d-U_p\equiv\Delta,\label{eq:delta}\\
E(2,2,0)-E(1,2,1)&=U_d,\\
E(2,0,2)-E(1,2,1)&=2(e_d-e_p)+2U_d-U_p=2\Delta+U_p\equiv W.
\end{align}
By reflection, $(1,1,2)$ costs $\Delta$ and $(0,2,2)$ costs $U_d$. Energies are measured from $E(1,2,1)$ below. I take $\Delta>0$, $U_d>0$ and $U_p\ge0$, so that $W\ge2\Delta$. The expansion needs $t\ll\Delta$ and also $t^2/\Delta\ll U_d$; the second condition is examined after the derivation.

\section{Two holes and one energy gap}

Six spin-orbitals with four electrons contain two holes. Let $|0\rangle$ be the state with all three orbitals filled, and let $h^\dagger_{a\sigma}=c_{a\sigma}$ create a hole. For $a\ne b$,
\begin{equation}
c^\dagger_{a\sigma}c_{b\sigma}=h_{a\sigma}h^\dagger_{b\sigma}
=-h^\dagger_{b\sigma}h_{a\sigma},
\end{equation}
so the hole amplitude is minus the electron amplitude. This sign has no effect here: replacing $h_{1\sigma}$ by $-h_{1\sigma}$ reverses the sign of the bond $1$--$p$ alone, and the same can be done for orbital $2$. Both hole amplitudes can therefore be made $+t$:
\begin{equation}
T=t\sum_\sigma\left(h^\dagger_{p\sigma}h_{1\sigma}
+h^\dagger_{p\sigma}h_{2\sigma}+\text{h.c.}\right).
\end{equation}

Spin also survives the change of picture. In each orbital the electron and hole spins obey $S^z=-S^z_h$ and $S^+=c^\dagger_\uparrow c_\downarrow=h_\uparrow h^\dagger_\downarrow=-S^-_h$. Thus $S^x=-S^x_h$, $S^y=S^y_h$ and $S^z=-S^z_h$, which is a rotation by $\pi$ about the $y$ axis. It is the same rotation for every orbital, so scalar products and the total spin are unchanged.

With one hole on each metal there are four spin states, a singlet and a triplet. The Hamiltonian conserves total spin, so the four low-energy levels that grow out of them have only two energies, $E_S$ and $E_T$. From
\begin{equation}
\mathbf S_1\cdot\mathbf S_2=\tfrac12\left[S(S+1)-\tfrac34-\tfrac34\right]
=\begin{cases}-\tfrac34,&S=0,\\[2pt]+\tfrac14,&S=1,\end{cases}
\end{equation}
the spin Hamiltonian reproduces both levels if
\begin{equation}
J=E_T-E_S .
\label{eq:gap}
\end{equation}
This defines $J$ at any $t$ for which these levels can still be followed from $t=0$. The task is to find two energies.

\section{Simplest case: no orbital may hold two holes}

For the triplet, take both holes with spin up and write $|ab\rangle_T=h^\dagger_{a\uparrow}h^\dagger_{b\uparrow}|0\rangle$. Moving either hole to the ligand gives
\begin{equation}
T|12\rangle_T=t\left(|p2\rangle_T+|1p\rangle_T\right)=\sqrt2\,t\,|u\rangle,
\qquad |u\rangle=\frac{|p2\rangle_T+|1p\rangle_T}{\sqrt2}.
\end{equation}
From $|p2\rangle_T$ the ligand hole can go to orbital $1$, which restores $|12\rangle_T$. Its move to orbital $2$, and the move of hole $2$ to the ligand, would put two equal spins in one orbital and give zero. The same holds for $|1p\rangle_T$. Hence $T|u\rangle=\sqrt2\,t|12\rangle_T$, and the problem closes on two states:
\begin{equation}
\begin{pmatrix}0&\sqrt2\,t\\ \sqrt2\,t&\Delta\end{pmatrix},
\qquad E_T(E_T-\Delta)=2t^2 .
\end{equation}
The root that vanishes with $t$ is
\begin{equation}
E_T=\frac{\Delta-\sqrt{\Delta^2+8t^2}}2
=-\frac{2t^2}{\Delta}+\frac{4t^4}{\Delta^3}-\frac{16t^6}{\Delta^5}+\cdots,
\label{eq:triplet}
\end{equation}
where $\sqrt{1+8x}=1+4x-8x^2+32x^3-\cdots$ with $x=t^2/\Delta^2$.

For the singlet, define for $a\neq b$
\begin{equation}
|ab\rangle=\frac{1}{\sqrt2}\left(h^\dagger_{a\uparrow}h^\dagger_{b\downarrow}
+h^\dagger_{b\uparrow}h^\dagger_{a\downarrow}\right)|0\rangle,
\qquad
|aa\rangle=h^\dagger_{a\uparrow}h^\dagger_{a\downarrow}|0\rangle .
\end{equation}
These states are normalized, and $|ab\rangle=|ba\rangle$. One hop gives
\begin{equation}
T|12\rangle=t\left(|2p\rangle+|1p\rangle\right)=\sqrt2\,t|g\rangle,
\qquad |g\rangle=\frac{|1p\rangle+|2p\rangle}{\sqrt2}.
\end{equation}
Suppose for the moment that all configurations with two holes in one orbital are forbidden. Then $|g\rangle$ can only return to $|12\rangle$, with amplitude $\sqrt2\,t$. The singlet has the same $2\times2$ matrix as the triplet, so $J=0$ at any $t$.

This limit locates the origin of the coupling in the model. The second-order lowering $-2t^2/\Delta$ comes from one hole visiting the ligand and returning, and it does not depend on spin. The energies differ because a singlet can put two holes in one orbital and a triplet cannot.

\section{First generalization: two holes on a metal}

Now allow $|11\rangle$ and $|22\rangle$, but still not $|pp\rangle$. Moving the ligand hole of $|1p\rangle$ to orbital $1$ makes the two terms of the singlet equal:
\begin{equation}
|1p\rangle\longrightarrow
\frac{t}{\sqrt2}\left(h^\dagger_{1\uparrow}h^\dagger_{1\downarrow}
+h^\dagger_{1\uparrow}h^\dagger_{1\downarrow}\right)|0\rangle
=\sqrt2\,t|11\rangle .
\label{eq:sqrt2}
\end{equation}
Likewise $|2p\rangle\to\sqrt2\,t|22\rangle$. The new part of $T|g\rangle$ is therefore
\begin{equation}
\frac1{\sqrt2}\left(\sqrt2\,t|11\rangle+\sqrt2\,t|22\rangle\right)
=\sqrt2\,t|m\rangle,
\qquad |m\rangle=\frac{|11\rangle+|22\rangle}{\sqrt2}.
\end{equation}
The combinations with minus signs are odd under exchange of the metals and do not couple to the even state $|12\rangle$.

Let $a_0,a_g,a_m$ be the amplitudes of $|12\rangle,|g\rangle,|m\rangle$. The eigenvalue equations are
\begin{align}
E a_0&=\sqrt2\,t\,a_g,\label{eq:a0}\\
(E-\Delta)a_g&=\sqrt2\,t\,a_0+\sqrt2\,t\,a_m,\\
(E-U_d)a_m&=\sqrt2\,t\,a_g .
\end{align}
The third gives $a_m=\sqrt2\,t\,a_g/(E-U_d)$. Inserting this in the second, solving for $a_g$ and using the first,
\begin{equation}
E=\frac{2t^2}{E-\Delta-\Sigma(E)},\qquad
\Sigma(E)=\frac{2t^2}{E-U_d}.
\label{eq:secular}
\end{equation}

For later use, expand with a general $\Sigma=-At^2+O(t^4)$; here $A=2/U_d$. Rewrite the equation as
\begin{equation}
E=-\frac{2t^2}{\Delta}\,\frac1{1-q},\qquad q=\frac{E-\Sigma}{\Delta}.
\label{eq:q}
\end{equation}
At lowest order $E=-2t^2/\Delta$, so $q=t^2(A-2/\Delta)/\Delta$. With $1/(1-q)=1+q+\cdots$,
\begin{equation}
E_S=-\frac{2t^2}{\Delta}+\frac{4t^4}{\Delta^3}
-\frac{2At^4}{\Delta^2}+O(t^6).
\label{eq:singlet4}
\end{equation}
The first two terms also stand in $E_T$, Eq.~(\ref{eq:triplet}). They cancel in the gap, leaving
\begin{equation}
J_4=\frac{2At^4}{\Delta^2}.
\label{eq:JA}
\end{equation}
For the present $A$ this is
\begin{equation}
J_4^{(m)}=\frac{4t^4}{\Delta^2U_d}=\frac{4t_{\rm eff}^2}{U_d},
\qquad t_{\rm eff}=\frac{t^2}{\Delta}.
\end{equation}

This can be compared with two sites that have no ligand but a direct hopping $t_{\rm eff}$. By the step in Eq.~(\ref{eq:sqrt2}), $|12\rangle$ goes to $\sqrt2\,t_{\rm eff}(|11\rangle+|22\rangle)=2t_{\rm eff}|m\rangle$. The singlet is lowered by $(2t_{\rm eff})^2/U_d$ at second order, and the triplet is not lowered. The gap agrees. In this channel the ligand acts as a bridge, and the coupling vanishes as $U_d\to\infty$ at fixed $\Delta$.

\section{Second generalization: two holes on the ligand}

Finally allow $|pp\rangle$. The remaining metal hole in $|1p\rangle$ or $|2p\rangle$ can follow the first onto the ligand. Each move has amplitude $\sqrt2\,t$, and both end in the same state:
\begin{equation}
\langle pp|T|g\rangle=\frac{\sqrt2\,t+\sqrt2\,t}{\sqrt2}=2t .
\end{equation}
The squared coupling is $4t^2$, twice that to $|m\rangle$, because two amplitudes add in one final state.

The equation for $|pp\rangle$ is $(E-W)a_p=2t\,a_g$, and the equation for $a_g$ gains $2t\,a_p$ on its right-hand side. Eliminating $a_p$ adds one term to $\Sigma$:
\begin{equation}
\Sigma(E)=\frac{2t^2}{E-U_d}+\frac{4t^2}{E-W}.
\label{eq:sigma}
\end{equation}
With this $\Sigma$, Eq.~(\ref{eq:secular}) is the exact equation for the singlet that starts as $|12\rangle$. Setting $E=0$ in the denominators gives
\begin{equation}
A=\frac2{U_d}+\frac4W ,
\end{equation}
and Eq.~(\ref{eq:JA}) becomes
\begin{equation}
J_4=\frac{2t^4}{\Delta^2}\left(\frac2{U_d}+\frac4W\right)
=\frac{4t^4}{\Delta^2}\left(\frac1{U_d}+\frac2{2\Delta+U_p}\right),
\end{equation}
which is Eq.~(\ref{eq:result}).

The two limits separate the channels. As $U_p\to\infty$ at fixed $\Delta$ and $U_d$, the previous result returns. As $U_d\to\infty$ at fixed $\Delta$ and $U_p$, which requires $e_d-e_p$ to fall as $U_d$ grows, a finite coupling remains:
\begin{equation}
J_4^{(p)}=\frac{8t^4}{\Delta^2(2\Delta+U_p)} .
\end{equation}
No metal ever holds two holes in this process, so an effective two-site model with $t_{\rm eff}$ and $U_d$ misses it. At fourth order the ratio of the ligand channel to the metal channel is $2U_d/W$, so at this order the ligand channel is the larger when $U_d>\Delta+U_p/2$.

\section{How large is the error at small hopping?}

The exact equation also gives the next term. Expanding each denominator of Eq.~(\ref{eq:sigma}) to first order in $E$,
\begin{equation}
\Sigma=-At^2-Bt^2E+\cdots=-At^2+\frac{2Bt^4}{\Delta}+O(t^6),
\qquad B=\frac2{U_d^2}+\frac4{W^2}.
\end{equation}
Write $q=q_1t^2+q_2t^4+\cdots$. Using Eq.~(\ref{eq:singlet4}) for $E$,
\begin{align}
q_1&=\frac{A}{\Delta}-\frac2{\Delta^2},\\
q_2&=\frac4{\Delta^4}-\frac{2A}{\Delta^3}-\frac{2B}{\Delta^2}.
\end{align}
The $t^6$ coefficient of $E_S$ is $-(2/\Delta)(q_2+q_1^2)$, and
\begin{equation}
q_2+q_1^2=\frac8{\Delta^4}-\frac{6A}{\Delta^3}+\frac{A^2-2B}{\Delta^2}.
\end{equation}
The first term yields $-16/\Delta^5$, which cancels against the triplet. The rest gives
\begin{equation}
J_6=t^6\left[\frac{2A^2-4B}{\Delta^3}-\frac{12A}{\Delta^4}\right],
\qquad
\frac{J_6}{J_4}=\frac{t^2}{\Delta^2}\,(r-6),
\quad r=\frac{\Delta(A^2-2B)}{A}.
\label{eq:J6}
\end{equation}

The sign of $J_6$ follows. With $a=1/U_d$ and $b=1/W$, one has $A=2a+4b$ and $A^2-2B=16ab+8b^2$, hence
\begin{equation}
r=4\Delta b\,\frac{2a+b}{a+2b}.
\end{equation}
The fraction is positive and less than $2$, since $2a+b<2a+4b$. Also $\Delta b=\Delta/W\le1/2$ for $U_p\ge0$. Therefore $0<r<4$, and
\begin{equation}
-6\,\frac{t^2}{\Delta^2}<\frac{J_6}{J_4}<-2\,\frac{t^2}{\Delta^2}.
\label{eq:bound}
\end{equation}
For sufficiently small $t$ the fourth-order formula overestimates $J$.

\section{A second condition: the metal repulsion}

Equation~(\ref{eq:bound}) could suggest that small $t/\Delta$ is enough. It is not, because the relative corrections to $J_4$ also contain powers of $t_{\rm eff}/U_d$, and these first enter $J$ at eighth order. To see this, let $U_d$ and $|E|$ be small compared with $\Delta$. The ligand pair then shifts the singlet by about $4t^2a_g^2/W$, between $8$ and $16$ times $t^4/(\Delta^2W)$. This shift is dropped, and so are corrections of order $t^4/\Delta^3$; both are smaller than $t_{\rm eff}$ by a factor of order $t^2/\Delta^2$. The equation for $a_g$ gives $a_g\simeq-(\sqrt2\,t/\Delta)(a_0+a_m)$, so
\begin{align}
E a_0&\simeq-2t_{\rm eff}(a_0+a_m),\\
(E-U_d)a_m&\simeq-2t_{\rm eff}(a_0+a_m).
\end{align}
This is a two-state problem with diagonal energies $-2t_{\rm eff}$ and $U_d-2t_{\rm eff}$ and coupling $-2t_{\rm eff}$. Its lower level, subtracted from $E_T\simeq-2t_{\rm eff}$, gives
\begin{equation}
J\simeq\frac{\sqrt{U_d^2+16t_{\rm eff}^2}-U_d}{2}
=\frac{4t_{\rm eff}^2}{U_d}\left(1-\frac{4t_{\rm eff}^2}{U_d^2}+\cdots\right).
\label{eq:smallU}
\end{equation}
The leading term is the metal channel again. Its first correction is of order $t^8$, out of reach of $J_6$. As $U_d\to0$ the square-root form saturates at $2t_{\rm eff}$, whereas $J_4$ diverges.

\section{Numbers}

Take round parameters $\Delta=4$~eV, $U_d=8$~eV, $U_p=4$~eV and $t=0.5$~eV. Then $W=12$~eV. Equation~(\ref{eq:delta}) gives $e_d-e_p=\Delta-U_d+U_p=0$: the orbitals are level, yet the charge-transfer energy is 4~eV. Using the bare orbital difference for $\Delta$ would make the formula diverge. The fourth-order coupling is
\begin{align}
J_4&=\frac{4(0.5)^4}{4^2}\left(\frac18+\frac2{12}\right)\ \text{eV}\nonumber\\
&=(0.001953+0.002604)\ \text{eV}=0.004557\ \text{eV},
\end{align}
or 36.8~cm$^{-1}$. The ligand channel is the larger, as $U_d>\Delta+U_p/2=6$~eV requires.

Exact diagonalization of the four-electron Hamiltonian gives
\begin{equation}
J=E_T-E_S=(-0.121320+0.125578)\ \text{eV}=0.004258\ \text{eV},
\end{equation}
or 34.3~cm$^{-1}$. Thus $J_4$ is too large by 7.0\% of the exact $J$. Adding $J_6=-0.000319$~eV gives 0.004239~eV, which is 0.5\% below it. Both levels lie near the common shift $-2t^2/\Delta=-0.125$~eV, about thirty times their separation.

The weight of configurations with one hole on each metal is 0.969 in the singlet and 0.971 in the triplet. The leading estimate follows from $a_g/a_0\simeq-\sqrt2\,t/\Delta$, which puts a weight $2t^2/\Delta^2$ on the ligand-hole state and leaves 0.969. The spins of the effective Hamiltonian thus label states with a small ligand admixture.

Deleting configurations from the diagonalization isolates the channels. Without $|pp\rangle$ the exact gap is 0.001785~eV; without the metal pairs it is 0.002404~eV. Their sum, 0.004189~eV, falls short of the full $J$ by 0.000069~eV. The channels add at fourth order but not at sixth, where $2A^2$ in Eq.~(\ref{eq:J6}) contains the cross term
\begin{equation}
\frac{t^6}{\Delta^3}\,4\,\frac2{U_d}\,\frac4W
=\frac{32\,t^6}{\Delta^3U_dW}=0.00008\ \text{eV}.
\end{equation}
It has the sign and approximate size of the difference.

At the same $\Delta$, $U_d$ and $U_p$, the hopping changes the accuracy as follows.
\begin{center}
\begin{tabular}{cccc}
$t$ (eV) & exact $J$ (eV) & $J_4$ (eV) & $J_4/J$\\
0.10 & $7.271\times10^{-6}$ & $7.292\times10^{-6}$ & 1.003\\
0.25 & $2.799\times10^{-4}$ & $2.848\times10^{-4}$ & 1.018\\
0.50 & $4.258\times10^{-3}$ & $4.557\times10^{-3}$ & 1.070\\
1.00 & $5.668\times10^{-2}$ & $7.292\times10^{-2}$ & 1.286
\end{tabular}
\end{center}
Measured against $J_4$, as in Eq.~(\ref{eq:J6}), the error $(J_4-J)/J_4$ is 0.017, 0.066 and 0.22 at $t=0.25$, 0.5 and 1~eV. The first doubling multiplies it by 3.8, close to the factor four implied by a leading correction proportional to $t^2$; the second multiplies it by only 3.4, as higher orders set in. At $t=1$~eV the sixth-order term no longer suffices: $J_4+J_6=0.0525$~eV is 7\% below the exact value.

The role of $U_d$ shows at $t=0.4$~eV, where $t/\Delta=0.1$ and $t_{\rm eff}=0.04$~eV. For $U_d=8$~eV, $J_4/J=1.045$. For $U_d=0.05$~eV, $J_4=0.129$~eV but the exact $J$ is 0.057~eV, a ratio of 2.26. The formula now exceeds the saturation value $2t_{\rm eff}=0.08$~eV of Eq.~(\ref{eq:smallU}), while the square-root form of that equation gives 0.059~eV, 3\% above the exact gap. The singlet keeps only 0.63 of its weight in configurations with one hole on each metal, so a picture of two localized spins is itself poor there.

The numerical check also tests the operator form of Eq.~(\ref{eq:result}) on all four spin states, and finds that at $t/\Delta=0.02$ the scaled error $(J/J_4-1)\Delta^2/t^2$ of 200 random parameter sets lies between $-5.6$ and $-3.5$, inside the bounds of Eq.~(\ref{eq:bound}).

\section*{Computed results}
\begin{verbatim}
Delta = 4.00 eV, Ud = 8.00 eV, Up = 4.00 eV
t = 0.50 eV, t/Delta = 0.1250
bare orbital difference e_d - e_p = 0.00 eV
cost of two ligand holes W = 12.00 eV
effective hopping t^2/Delta = 0.06250 eV
second-order shift -2t^2/Delta = -0.125000 eV
common fourth-order shift 4t^4/Delta^3 = 0.003906 eV
exact singlet energy = -0.125578 eV
exact triplet energy = -0.121320 eV
exact J = 0.004258 eV = 34.34 cm^-1
fourth-order J4 = 0.004557 eV = 36.76 cm^-1
  metal-pair channel of J4 = 0.001953 eV
  ligand-pair channel of J4 = 0.002604 eV
sixth-order term J6 = -0.000319 eV
J4 + J6 = 0.004239 eV
J4 / exact J = 1.0703
exact J without ligand pair = 0.001785 eV
exact J without metal pairs = 0.002404 eV
neutral weight: singlet 0.9690, triplet 0.9714
leading estimate of neutral weight = 0.9688
scan in t at the same Delta, Ud, Up:
  t = 0.10 eV: exact J = 7.2713e-06 eV, J4 = 7.2917e-06 eV, J4+J6 = 7.2713e-06 eV, J4/J = 1.0028
  t = 0.25 eV: exact J = 2.7993e-04 eV, J4 = 2.8483e-04 eV, J4+J6 = 2.7985e-04 eV, J4/J = 1.0175
  t = 0.50 eV: exact J = 4.2581e-03 eV, J4 = 4.5573e-03 eV, J4+J6 = 4.2386e-03 eV, J4/J = 1.0703
  t = 1.00 eV: exact J = 5.6684e-02 eV, J4 = 7.2917e-02 eV, J4+J6 = 5.2517e-02 eV, J4/J = 1.2864
role of Ud at t = 0.40 eV, t^2/Delta = 0.040 eV:
  Ud = 8.00 eV: exact J = 0.001786 eV, J4 = 0.001867 eV, J4/J = 1.045, singlet neutral weight = 0.980
  Ud = 0.05 eV: exact J = 0.057181 eV, J4 = 0.129067 eV, J4/J = 2.257, singlet neutral weight = 0.628
200 random cases: (J/J4 - 1)/(t/Delta)^2 from -5.62 to -3.50
\end{verbatim}
